# Box-size stabilization of a d-wave shape resonance with free motion removed: test program

```python
"""
Box-size stabilization of a d-wave (l = 2) shape resonance, Hartree atomic units.

Potential: V(r) = -V0 exp(-r^2/a^2); a hard wall stands at r = L.
Result under test: a box level E(L) with slope E' = dE/dL obeys
    tan(delta) = j2(kL)/y2(kL),
    d(delta)/dE = -theta'(kL) * (k/E' + L/k),
    theta'(x) = 1/(1 + 3/x^2 + 9/x^4),   k = sqrt(2E),
where delta is the scattering phase shift. The resonance energy E_r is the
place of the largest d(delta)/dE, and the width is Gamma = 2/max(d(delta)/dE).
Box levels come from diagonalization. Phase shifts come from outward
integration without a box. A complex-scaled Hamiltonian gives the pole.
"""
from functools import lru_cache
from math import exp, expm1, pi, sqrt
import numpy as np
from scipy.constants import physical_constants, h as planck, e as charge
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, eigvals
from scipy.optimize import minimize_scalar
from scipy.special import spherical_jn, spherical_yn

V0, a = 5.75, 1.5
hartree_eV = physical_constants["Hartree energy in eV"][0]
time_fs = physical_constants["atomic unit of time"][0] * 1e15


@lru_cache(maxsize=None)
def sine_matrices(N):
    """Orthogonal sine transform and kinetic matrix for unit box length."""
    m = np.arange(1, N)
    S = sqrt(2 / N) * np.sin(pi * np.outer(m, m) / N)
    return m, S, (S * (0.5 * (pi * m) ** 2)) @ S


def box_levels(L, N=240):
    """Lowest three levels and their slopes dE/dL from the wall derivative."""
    m, S, T = sine_matrices(N)
    r = L * m / N
    H = T / L**2 + np.diag(3 / r**2 - V0 * np.exp(-(r / a) ** 2))
    E, vec = eigh(H, subset_by_index=[0, 2])
    wall = sqrt(2 / L) * (m * pi / L) * (-1.0) ** m
    return E, -0.5 * (wall @ (S @ vec)) ** 2


def free_rate(x):
    return 1 / (1 + 3 / x**2 + 9 / x**4)


def box_phase_slope(E, slope, L):
    k = np.sqrt(2 * E)
    return -free_rate(k * L) * (k / slope + L / k)


def free_pair(x):
    """Regular and irregular free solutions and their derivatives."""
    j, y = spherical_jn(2, x), spherical_yn(2, x)
    dj = spherical_jn(2, x, derivative=True)
    dy = spherical_yn(2, x, derivative=True)
    return x * j, j + x * dj, -x * y, -y - x * dy


def scatter(E, alpha=0.0, R=12.0):
    """Complex number whose argument is the phase shift; alpha adds a tail."""
    def rhs(r, w):
        V = -V0 * exp(-(r / a) ** 2)
        if alpha:
            V += alpha / (2 * r**4) * expm1(-(r / 4.0) ** 6)
        return [w[1], (6 / r**2 + 2 * (V - E)) * w[0]]
    r0 = 0.02
    c = -(V0 + E) / 7
    start = [1 + c * r0**2, (3 + 5 * c * r0**2) / r0]
    sol = solve_ivp(rhs, (r0, R), start, method="DOP853",
                    rtol=1e-11, atol=1e-12)
    assert sol.success
    k = sqrt(2 * E)
    u, ux = sol.y[0, -1], sol.y[1, -1] / k
    S, dS, C, dC = free_pair(k * R)
    return complex(ux * C - u * dC, u * dS - ux * S)


def scatter_slope(E, alpha=0.0, R=12.0, h=1e-4):
    """Five-point energy derivative of the phase shift."""
    def rise(d):
        return np.angle(scatter(E + d, alpha, R)
                        * np.conj(scatter(E - d, alpha, R)))
    return (8 * rise(h) - rise(2 * h)) / (12 * h)


# Free phase rate against a numerical derivative of the Bessel phase.
for x in (2.5, 4.0, 9.0):
    p, q = free_pair(x + 1e-4), free_pair(x - 1e-4)
    change = np.angle(complex(p[2], p[0]) * complex(q[2], -q[0]))
    assert abs(change / 2e-4 - free_rate(x)) < 1e-6

# Wall-derivative slope against finite differences; basis convergence.
E_mid, slope_mid = box_levels(22.0)
fd = (box_levels(22.01)[0] - box_levels(21.99)[0]) / 0.02
assert np.allclose(fd, slope_mid, rtol=1e-4, atol=1e-8)
basis_change = np.max(np.abs(box_levels(40.0)[0] - box_levels(40.0, 360)[0]))
assert basis_change < 1e-7

# Stabilization scan and refinement of each plateau.
L_grid = np.arange(8.0, 48.01, 0.5)
scan = [box_levels(L) for L in L_grid]
plateaus = []
for n in range(3):
    D = [box_phase_slope(E[n], s[n], L) for L, (E, s) in zip(L_grid, scan)]
    i = int(np.argmax(D))
    assert 0 < i < len(L_grid) - 1

    def negative_D(L):
        E, s = box_levels(L)
        return -box_phase_slope(E[n], s[n], L)
    best = minimize_scalar(negative_D, method="bounded",
                           bounds=(L_grid[i - 1], L_grid[i + 1]),
                           options={"xatol": 1e-6})
    L_star = best.x
    flat = minimize_scalar(lambda L: -box_levels(L)[1][n], method="bounded",
                           bounds=(L_star - 3, L_star + 3),
                           options={"xatol": 1e-5})
    assert abs(flat.x - L_star) < 2.9
    E_flat = box_levels(flat.x)[0][n]
    plateaus.append((L_star, box_levels(L_star)[0][n], -2 / best.fun,
                     flat.x, E_flat, 2 * flat.fun / sqrt(2 * E_flat)))
table = np.array(plateaus)
E_box, G_box = table[:, 1].mean(), table[:, 2].mean()
spread_E, spread_G = np.ptp(table[:, 1]), np.ptp(table[:, 2])
assert spread_E < 2e-3 * G_box and spread_G < 1e-4 * G_box
assert np.max(np.abs(table[:, 4] - E_box)) > 10 * spread_E
assert np.all(table[:, 5] < G_box)

# Scattering resonance found by its own energy scan.
E_grid = np.arange(0.01, 0.1501, 0.0025)
phases = np.unwrap([np.angle(scatter(E)) for E in E_grid])
i = int(np.argmax(np.diff(phases)))
centre = 0.5 * (E_grid[i] + E_grid[i + 1])
peak = minimize_scalar(lambda E: -scatter_slope(E), method="bounded",
                       bounds=(centre - 0.004, centre + 0.004),
                       options={"xatol": 1e-7})
E_sc, G_sc = peak.x, -2 / peak.fun
assert abs(E_box - E_sc) < 2e-3 * G_sc
assert abs(G_box / G_sc - 1) < 1e-4

# Both box formulas at points on and off the plateaus.
phase_error = slope_error = 0.0
for n in range(3):
    for shift in (-3.0, 0.0, 3.0):
        L = table[n, 0] + shift
        E, s = box_levels(L)
        x = sqrt(2 * E[n]) * L
        d_box = np.arctan(spherical_jn(2, x) / spherical_yn(2, x))
        d_sc = np.angle(scatter(E[n]))
        phase_error = max(phase_error, abs(np.sin(d_box - d_sc)))
        diff = box_phase_slope(E[n], s[n], L) - scatter_slope(E[n])
        slope_error = max(slope_error, abs(diff) * G_sc / 2)
assert phase_error < 1e-5 and slope_error < 1e-4

# Half-width phase rise expected of a narrow resonance.
d_low, d_mid, d_high = [np.angle(scatter(E_sc + t * G_sc / 2))
                        for t in (-1, 0, 1)]
assert abs(d_high - d_low - pi / 2) < 0.1


def complex_pole(angle, L=70.0, N=350):
    m, _, T = sine_matrices(N)
    r = L * m / N
    turn = np.exp(1j * angle)
    H = (T / L**2 + np.diag(3 / r**2)) / turn**2
    H = H - np.diag(V0 * np.exp(-(r * turn / a) ** 2))
    values = eigvals(H)
    return values[np.argmin(np.abs(values - (E_sc - 0.5j * G_sc)))]


pole, pole_2 = complex_pole(0.5), complex_pole(0.6)
E_pole, G_pole = pole.real, -2 * pole.imag
assert abs(pole - pole_2) < 1e-6
# The energy dependence of the width sets this relative scale.
definition_scale = (2.5 * G_sc / E_sc) ** 2
assert abs(E_pole - E_sc) < definition_scale * G_sc
assert abs(G_pole / G_sc - 1) < definition_scale

# Neglected effects: polarization tail and motion of the target nuclei.
alpha, quantum_eV = 10.0, 0.2
low, high = 0.6 * E_sc, 1.15 * E_sc
tail = minimize_scalar(lambda E: -scatter_slope(E, alpha, 60.0),
                       method="bounded", bounds=(low, high),
                       options={"xatol": 1e-6})
assert low + 1e-4 < tail.x < E_sc
lifetime = time_fs / G_sc
period = planck / (quantum_eV * charge) * 1e15

print(f"Well depth V0 = {V0:.2f} hartree, range a = {a:.2f} bohr")
print(f"Potential at smallest box wall = {-V0*exp(-(8/a)**2):.1e} hartree")
print(f"Basis change of levels at L=40 bohr = {basis_change:.1e} hartree")
print("Box L (bohr): levels 1, 2, 3 (hartree)")
for L in (10, 14, 18, 22, 26, 30, 34, 38):
    E = box_levels(float(L))[0]
    print(f"  {L:2d}: {E[0]:.6f} {E[1]:.6f} {E[2]:.6f}")
print("Local minima of |E'| near the plateaus: level, L (bohr), E, 2|E'|/k (hartree)")
for n, row in enumerate(table, 1):
    print(f"  {n}: {row[3]:.3f} {row[4]:.6f} {row[5]:.6f}")
print("Corrected plateaus: level, L (bohr), E_r, Gamma (hartree)")
for n, row in enumerate(table, 1):
    print(f"  {n}: {row[0]:.3f} {row[1]:.6f} {row[2]:.6f}")
print(f"Spread of corrected E_r = {spread_E:.1e} hartree")
print(f"Spread of corrected Gamma = {spread_G:.1e} hartree")
print(f"Box mean E_r = {E_box:.6f}, Gamma = {G_box:.6f} hartree")
print(f"Scattering E_r = {E_sc:.6f}, Gamma = {G_sc:.6f} hartree")
print(f"Largest phase slope = {-peak.fun:.3f} rad/hartree")
print(f"Phase at E_r-Gamma/2 = {d_low:.4f} rad")
print(f"Phase at E_r = {d_mid:.4f} rad")
print(f"Phase at E_r+Gamma/2 = {d_high:.4f} rad")
print(f"Largest box phase error (sine) = {phase_error:.1e}")
print(f"Largest slope error / peak slope = {slope_error:.1e}")
print(f"Pole energy = {E_pole:.6f}, width = {G_pole:.6f} hartree")
print(f"Pole change with angle = {abs(pole-pole_2):.1e} hartree")
print(f"Scale (2.5 Gamma/E_r)^2 = {definition_scale:.4f}")
print(f"E_r = {E_sc*hartree_eV:.4f} eV, Gamma = {G_sc*hartree_eV:.4f} eV")
print(f"Lifetime 1/Gamma = {lifetime:.3f} fs")
print(f"Tail polarizability = {alpha:.1f} bohr^3, switch at 4.0 bohr")
print(f"Tail shift of E_r = {tail.x-E_sc:.6f} hartree")
print(f"Gamma with tail = {-2/tail.fun:.6f} hartree")
print(f"Chosen vibrational quantum = {quantum_eV:.2f} eV")
print(f"Vibrational period = {period:.2f} fs")
print(f"Lifetime / vibrational period = {lifetime/period:.3f}")
print("checks complete")
```

Running it gives:

```
Well depth V0 = 5.75 hartree, range a = 1.50 bohr
Potential at smallest box wall = -2.5e-12 hartree
Basis change of levels at L=40 bohr = 1.6e-12 hartree
Box L (bohr): levels 1, 2, 3 (hartree)
  10: 0.053353 0.182276 0.459037
  14: 0.051142 0.090879 0.225193
  18: 0.046246 0.058905 0.133786
  22: 0.033788 0.052688 0.089152
  26: 0.024454 0.050274 0.064873
  30: 0.018418 0.044142 0.054385
  34: 0.014354 0.035375 0.051633
  38: 0.011496 0.028506 0.048588
Local minima of |E'| near the plateaus: level, L (bohr), E, 2|E'|/k (hartree)
  1: 12.473 0.051950 0.003140
  2: 23.495 0.051833 0.003383
  3: 33.650 0.051819 0.003288
Corrected plateaus: level, L (bohr), E_r, Gamma (hartree)
  1: 12.640 0.051866 0.004072
  2: 23.435 0.051866 0.004072
  3: 33.561 0.051866 0.004072
Spread of corrected E_r = 3.0e-09 hartree
Spread of corrected Gamma = 3.7e-11 hartree
Box mean E_r = 0.051866, Gamma = 0.004072 hartree
Scattering E_r = 0.051866, Gamma = 0.004072 hartree
Largest phase slope = 491.181 rad/hartree
Phase at E_r-Gamma/2 = 0.6953 rad
Phase at E_r = 1.4796 rad
Phase at E_r+Gamma/2 = 2.2639 rad
Largest box phase error (sine) = 2.2e-10
Largest slope error / peak slope = 4.7e-06
Pole energy = 0.051866, width = 0.004063 hartree
Pole change with angle = 4.0e-12 hartree
Scale (2.5 Gamma/E_r)^2 = 0.0385
E_r = 1.4113 eV, Gamma = 0.1108 eV
Lifetime 1/Gamma = 5.941 fs
Tail polarizability = 10.0 bohr^3, switch at 4.0 bohr
Tail shift of E_r = -0.005710 hartree
Gamma with tail = 0.003652 hartree
Chosen vibrational quantum = 0.20 eV
Vibrational period = 20.68 fs
Lifetime / vibrational period = 0.287
checks complete
```
